# Why a Graded Parabolic Well Absorbs at Its Bare Oscillator Frequency

## Two electrons in a parabola

Put two electrons of mass \(m\) on a line in the potential \(V(z)=\tfrac12 m\omega_0^2z^2\). Atomic units are used in the algebra, and the electron charge is \(-1\). A field \(F(t)\) that is uniform across the well exerts the force \(-F\) on each electron. If \(f\) is the force of electron 2 on electron 1, then

\[
m\ddot z_1=-m\omega_0^2z_1+f-F,\qquad
m\ddot z_2=-m\omega_0^2z_2-f-F .
\]

Add the equations and divide by \(2m\). With \(Z=(z_1+z_2)/2\),

\[
\ddot Z+\omega_0^2Z=-F/m .
\]

The repulsion has cancelled. It still governs the separation \(z_1-z_2\), but the two driving forces are equal, so the field does not drive the separation. The light sees the dipole \(-2Z\), whose natural frequency is \(\omega_0\).

Besides the uniform field, three properties were used: the restoring force is linear, the masses are equal, and the pair forces are equal and opposite.

## Any number of electrons, in quantum mechanics

For \(N\) electrons in three dimensions, free to move in the layer plane, take

\[
H=\sum_i\left[\frac{\mathbf p_i^2}{2m}+\frac12m\omega_0^2z_i^2\right]+\sum_{i<j}u(\mathbf r_i-\mathbf r_j),
\]

and add \(F(t)D\), with \(D=\sum_iz_i\), for light polarized along the growth axis. Here \(F\) is the field that would exist in the layer without the electrons' response. Define \(Z=D/N\) and \(P=\sum_ip_{z,i}\), so that \([Z,P]=i\).

The interaction commutes with \(Z\), because both depend on positions alone. It commutes with \(P\), because \(P\) generates a common shift of all electrons, which leaves every separation unchanged. The remaining terms give

\[
[H,Z]=-\frac{iP}{Nm},\qquad [H,P]=iNm\omega_0^2Z .
\]

Now form

\[
A^\dagger=\sqrt{\frac{Nm\omega_0}{2}}\left(Z-\frac{iP}{Nm\omega_0}\right).
\]

Its commutator with \(H\) is

\[
[H,A^\dagger]=\sqrt{\frac{Nm\omega_0}{2}}\left(-\frac{iP}{Nm}+\omega_0Z\right)=\omega_0A^\dagger ,
\]

and \([Z,P]=i\) gives \([A,A^\dagger]=1\). Between eigenstates \(|n\rangle\) and \(|k\rangle\) of \(H\), the first relation reads

\[
(E_k-E_n-\omega_0)\langle k|A^\dagger|n\rangle=0 .
\]

So \(A^\dagger\) connects only states that differ by \(\omega_0\). Adding \(A\) and \(A^\dagger\) removes \(P\) and leaves

\[
D=\sqrt{\frac{N}{2m\omega_0}}\,(A+A^\dagger).
\]

Every dipole transition, from any initial state, therefore has energy \(+\omega_0\) or \(-\omega_0\).

For the strength, let the field be \(F_0\cos\omega t\) and let \(p_n\) be stationary populations of the eigenstates. Half the field amplitude drives absorption and half drives emission, so the golden rule gives each transition the rate \(2\pi(F_0/2)^2|D_{kn}|^2\) times an energy delta function. Absorption minus emission gives the power

\[
\frac{\pi F_0^2\omega_0}{2}\,\frac{N}{2m\omega_0}\sum_np_n\langle n|AA^\dagger-A^\dagger A|n\rangle\,\delta(\omega-\omega_0)
=\frac{\pi NF_0^2}{4m}\,\delta(\omega-\omega_0).
\]

The commutator is 1 in every state, so the populations, and with them the temperature, drop out. The electron number sets the strength of the line and not its position.

Interactions do change the rest of the spectrum. Diagonalization of two same-spin electrons on a line, in units of \(\omega_0\) and the oscillator length, puts the second excitation at 2.000 without repulsion and at 1.746 with the repulsion \(3/\sqrt{x^2+1}\), where \(x\) is the separation. The dipole line stays at 1.0000 in both cases and carries the whole strength to four decimals, also when the initial state is the second excited one. Three repelling electrons give the same line.

## What the grading fixes

For well width \(W\) and edge height \(\Delta\), the condition \(\tfrac12m\omega_0^2(W/2)^2=\Delta\) gives

\[
\omega_0=\sqrt{\frac{8\Delta}{mW^2}} .
\]

Consider \(W=200\) nm, \(\Delta=0.15\) eV, \(m=0.07\) electron masses and dielectric constant \(\varepsilon=13\). The result is \(\omega_0=0.005715\) eV, or 46.1 cm⁻¹, or 1.38 THz. The oscillator length \(\ell=1/\sqrt{m\omega_0}\) is 13.8 nm. Since \(V(\ell)=\omega_0/2\), these values must satisfy \(\omega_0=2\Delta(2\ell/W)^2\), and indeed \(0.30\times0.138^2=0.00571\) eV.

A static linear potential \(az\), from a gate or from unequal donor sheets outside the well, does not change the frequency as long as the displaced electrons stay inside the parabola:

\[
\frac12m\omega_0^2z^2+az=\frac12m\omega_0^2\left(z+\frac{a}{m\omega_0^2}\right)^2-\frac{a^2}{2m\omega_0^2}.
\]

It moves the centre and leaves the curvature alone.

## The subbands shift, but the line does not

Electrons that enter the well screen it. By Poisson's equation their mean potential energy \(V_H\) obeys \(V_H''=-4\pi n/\varepsilon\), where \(n\) is their density. The total potential is flat where this cancels the curvature \(m\omega_0^2\), that is, at the density

\[
n_+=\frac{\varepsilon m\omega_0^2}{4\pi},
\]

here \(2.16\times10^{16}\) cm⁻³. In this classical picture a sheet density \(N_s\) fills a slab of thickness \(d=N_s/n_+\). For \(N_s=3\times10^{11}\) cm⁻² this is 139 nm. The self-consistent Hartree calculation gives a mean density of \(0.99\,n_+\) over the central 80 nm.

As the well flattens, its lowest subbands move closer to each other. At 4.2 K the Hartree model gives:

| \(N_s\) (cm⁻²) | Lowest subband spacing (eV) | Absorption line (eV) |
|---|---:|---:|
| \(1\times10^{10}\) | 0.00533 | 0.005715 |
| \(1\times10^{11}\) | 0.00241 | 0.005715 |
| \(2\times10^{11}\) | 0.00114 | 0.005715 |
| \(3\times10^{11}\) | 0.00062 | 0.005715 |

The spacing describes one electron moving in a frozen mean potential. Under illumination all electrons move, and the mean potential moves with them. The correction this makes to the subband spacing is called the depolarization shift.

Its size follows from time-dependent Hartree theory. Let \(\phi(z)\) be a stationary subband orbital of energy \(E\) in the potential \(V+V_H\). Try the displaced orbital

\[
\psi(z,t)=e^{i[m\dot\xi z+\theta(t)-Et]}\,\phi(s),\qquad s=z-\xi(t),
\]

with the same \(\xi\) for every orbital. The density is then displaced rigidly, so the mean potential becomes \(V_H(s)\). Write \(e^{i\chi}\) for the phase factor. The time derivative is

\[
i\dot\psi=e^{i\chi}\left[(-m\ddot\xi z-\dot\theta+E)\phi-i\dot\xi\phi'\right],
\]

and the kinetic term is

\[
\frac{p^2}{2m}\psi=e^{i\chi}\left[\frac12m\dot\xi^2\phi-i\dot\xi\phi'-\frac{\phi''}{2m}\right].
\]

The stationary equation replaces \(-\phi''/2m\) by \([E-V(s)-V_H(s)]\phi\). In the full equation of motion, \(V_H(s)\), \(E\) and the \(\phi'\) terms cancel. With \(V(z)-V(s)=m\omega_0^2(\xi z-\xi^2/2)\), what remains is

\[
-m\ddot\xi z-\dot\theta=\frac12m\dot\xi^2+m\omega_0^2\xi z-\frac12m\omega_0^2\xi^2+Fz .
\]

The terms proportional to \(z\) require \(\ddot\xi+\omega_0^2\xi=-F/m\), and the others fix the phase \(\theta\). Thus the mean field cannot restore the displaced electrons, because it travels with them. Only the fixed parabola pulls them back.

Occupations did not enter. At \(2\times10^{11}\) cm⁻², heating from 4.2 K to 77 K changes the calculated spacing from 0.00114 to 0.00184 eV, while the line stays at 0.005715 eV.

The classical slab gives the same answer from the dielectric side. Its dielectric function is \(\varepsilon(1-\omega_p^2/\omega^2)\), with \(\omega_p^2=4\pi n_+/(\varepsilon m)\). Inserting \(n_+\) gives \(\omega_p=\omega_0\). The displacement field normal to the layer is continuous, so the internal field is largest where the dielectric function vanishes, at \(\omega_0\). The resonance is therefore one of the response to the external field. Adding electrons thickens the slab without raising its density.

## When the electron number matters again

**An imperfect parabola.** Let \(V(z)\) be general, and keep the uniform mass and the interaction. For any Hermitian operator \(B\), inserting a complete set of states gives, with \(\omega_k=E_k-E_0\),

\[
\sum_k2\omega_k|B_{k0}|^2=\langle[B,[H,B]]\rangle .
\]

For \(B=D\), \([H,D]=-iP/m\), and the right side is \(N/m\). For \(B=P\), \([H,P]=i\sum_iV'(z_i)\), and the right side is \(\langle\sum_iV''(z_i)\rangle\). The commutator \([H,D]\) also gives \(|P_{k0}|^2=m^2\omega_k^2|D_{k0}|^2\). Dividing the second sum by \(m^2\) and by the first yields the mean of \(\omega^2\), weighted by oscillator strength \(2\omega_k|D_{k0}|^2\):

\[
\overline{\omega^2}=\frac{1}{Nm}\left\langle\sum_iV''(z_i)\right\rangle .
\]

For a parabola the curvature is the same everywhere. Otherwise the answer depends on where the electrons are, and hence on their number.

Take \(V=\tfrac12m\omega_0^2z^2[1+c(2z/W)^2]\), for which \(V''=m\omega_0^2[1+6c(2z/W)^2]\). In a uniform slab the mean of \((2z/W)^2\) is \((d/W)^2/3\), so for small \(c\) the root-mean-square frequency shifts by the fraction \(c(d/W)^2\). With \(c=0.1\) and \(d=139\) nm this is 4.8 %. The Hartree density gives 4.5 %, and the strongest line itself shifts by 3.9 %. The line lies below the root-mean-square frequency, so some strength must lie at higher frequencies. At \(10^{10}\) cm⁻² the line shifts by only 0.3 %.

**A graded mass.** If \(m\) depends on \(z\), the velocity of the centre is the average of \(p_{z,i}/m(z_i)\), which is no longer proportional to \(P\). The separation fails even in a perfect parabola.

**A graded dielectric constant.** The interaction then depends on the electrons' positions as well as their separation, and the internal forces need not cancel.

**Metal on both sides.** Image charges also make the interaction depend on position. Let the layer lie between two metal plates a distance \(L\) apart, in a uniform dielectric, with their voltage held fixed at the light's frequency. Moving the layer by \(\xi\) then transfers the charge \(N_s\xi/L\) per area between the plates. Its field, \(4\pi N_s\xi/(\varepsilon L)\), pushes the layer further from the centre, so that

\[
\omega^2=\omega_0^2\left(1-\frac{N_s}{n_+L}\right).
\]

For \(N_s=3\times10^{11}\) cm⁻² and \(L=1\) µm the line falls by 7 %.

**A nonparabolic band.** Let the kinetic energy be \(K-\alpha K^2\), with \(K=\mathbf p^2/2m\). A static uniform field \(F\) still just shifts the parabola and lowers the energy by \(NF^2/(2m\omega_0^2)\). Second-order perturbation theory equates this to \(F^2\sum_k|D_{k0}|^2/\omega_k\), so

\[
\sum_k\frac{2|D_{k0}|^2}{\omega_k}=\frac{N}{m\omega_0^2}.
\]

The sum \(\sum_k2\omega_k|D_{k0}|^2\) is now \(N\) times the mean of

\[
\frac{\partial^2(K-\alpha K^2)}{\partial p_z^2}=\frac1m\left[1-\frac{\alpha}{m}(\mathbf p^2+2p_z^2)\right]=\frac1m\left[1-\alpha(2K_\parallel+6K_z)\right],
\]

where \(K_\parallel\) and \(K_z\) are the in-plane and growth-axis parts of \(K\). The ratio of the two sums is a mean of \(\omega^2\). To first order in \(\alpha\), its square root gives

\[
\frac{\delta\omega}{\omega_0}\simeq-\alpha\left(\langle K_\parallel\rangle+3\langle K_z\rangle\right).
\]

This is the shift of the line if no internal excitation lies at the same energy. Otherwise it is the shift of the centre of the absorption.

## A GaAs/AlGaAs well and its design

The example's parameters are rough values in the regime of a GaAs/AlGaAs graded well. Its edge corresponds to an aluminium fraction of about 0.19. With rough composition slopes, the mass rises by 21 % and the dielectric constant falls by 4.3 % from centre to edge. In the Hartree model at \(3\times10^{11}\) cm⁻², the graded mass alone moves the line by −2.0 % and the graded dielectric constant alone by −0.8 %. At \(10^{10}\) cm⁻² the shifts are −0.2 % and −0.01 %. The in-plane mass was held fixed, and image self-energies were omitted. Of these two gradings, that of the mass thus costs more at both densities.

For band nonparabolicity, take \(\alpha\) as the inverse of a rough 1.5 eV gap. At the highest density the kinetic energy per electron along \(z\) is 0.00084 eV. The in-plane part is 0.00148 eV by the zero-temperature formula, applied to the calculated subband populations; thermal motion at 4.2 K adds about 6 % to it, which hardly changes the result. The shift is then \(-(0.00148+3\times0.00084)/1.5\), or −0.27 %. The Hartree model omits exchange and correlation. In the ideal well these cannot move the line, since the operator proof includes them. They could alter the size of the shifts once its conditions are broken.

A rough mobility of \(10^5\) cm²/Vs corresponds to a scattering width of 0.00017 eV, about 3 % of \(\omega_0\), if the mobility scattering time also governs this motion. The mass shift is 0.00011 eV, smaller than this width, while the 10 % quartic error shifts the line by 0.00023 eV.

For practice, under the conditions stated:

- **Set the frequency by the grading.** It scales as \(\sqrt{\Delta}/W\), so a 1 % error in width at fixed edge height is a 1 % error in frequency. Adding electrons from remote donors strengthens the line without tuning it.
- **Keep charged dopants out of the well.** A uniform density \(n_d\) of ionized donors adds the curvature \(4\pi n_d/\varepsilon\), which gives \(\omega^2=\omega_0^2(1+n_d/n_+)\). For \(n_d=10^{15}\) cm⁻³ the ratio is 0.046 and the line rises by 2.3 %. Ionized acceptors lower it.
- **Leave room at the edges.** The well is full at \(4.3\times10^{11}\) cm⁻². At \(3\times10^{11}\) cm⁻² a fraction of only a few times \(10^{-5}\) lies beyond the edges, in a model that continues the parabola there. In the slab picture the screened edge stands only \(\Delta(1-d/W)^2\approx0.014\) eV above the flat bottom. If the composition stayed at its edge value beyond it, the layer's own field would lower the potential by about 0.002 eV per nm out to the donors, so a real well at this density needs a higher barrier outside the graded region. This holds for a centred electron layer. Donors on one side only, with no gate to compensate, would shift the layer by \(N_s/(2n_+)\), here 70 nm, and push part of it out of the well.
- **Measure the line against density.** A drift shows that a condition is broken. An upward drift fits a well that steepens too fast, and a downward one fits a mass that grows outward, but the drift alone does not identify the cause.
- **Correct the mass drift in the grading if it matters.** If the calculated shifts scaled linearly and added, a quartic term of about 5 % at the edge would offset the graded mass at \(3\times10^{11}\) cm⁻², while \(10^{10}\) cm⁻² would need about 7 %. This is only a first guess. In a Hartree calculation that combines the graded mass with the 5 % term, the line at the higher density lies about 0.6 % above \(\omega_0\). With the graded dielectric constant included as well, it lies within 0.1 % of \(\omega_0\) at both densities. That is agreement within the model, not the accuracy to expect of a real well: at the higher density the omitted growth of the in-plane mass would lower the line by roughly another 0.1 %, and band nonparabolicity by the 0.27 % estimated above. The dielectric constant of GaAs also rises with frequency below the optical phonon, by roughly 0.5 % at \(\omega_0\). The static value screens the well and the larger one screens the oscillation, which lowers the line by about 0.2 % at the higher density and 0.03 % at the lower. The combined well should therefore be calculated as a whole.

The light needs an electric field component along the growth axis, which a plane wave at normal incidence lacks. Uniformity across the layer is well met: at a vacuum wavelength of 217 µm, even a wave travelling along the growth axis would change phase by only 0.02 rad across the well. The numerical output below lists the main values.

## Computed values

```
FEW ELECTRONS (energies in units of hbar w0, lengths in osc. length)
soft repulsion g/sqrt(x^2+1); shares from ground and 2nd excited state
N=1 g=0.0 tilt=0.0: line 1.0000, shares 1.0000 1.0000, 2nd excitation 2.0000
N=2 g=0.0 tilt=0.0: line 1.0000, shares 1.0000 1.0000, 2nd excitation 2.0000
N=2 g=3.0 tilt=0.0: line 1.0000, shares 1.0000 1.0000, 2nd excitation 1.7462
N=2 g=3.0 tilt=0.5: line 1.0000, shares 1.0000 1.0000, 2nd excitation 1.7462
N=3 g=3.0 tilt=0.0: line 1.0000, shares 1.0000 1.0000, 2nd excitation 1.7478
LAYER, rough GaAs/AlGaAs regime
well width 200 nm, edge height 0.15 eV
mass 0.07 electron masses, dielectric constant 13
bare oscillator energy 0.005715 eV
  = 46.09 cm^-1 = 1.382 THz
oscillator length 13.80 nm
filling density n_plus 2.155e+16 cm^-3
sheet density that fills the width 4.311e+11 cm^-2
Hartree subbands and response at 4.2 K:
Ns=1e+10 cm^-2: 1 filled, spacing 0.005330 eV, line 0.005715 eV, share 1.00000
Ns=1e+11 cm^-2: 2 filled, spacing 0.002410 eV, line 0.005715 eV, share 1.00000
Ns=2e+11 cm^-2: 3 filled, spacing 0.001136 eV, line 0.005715 eV, share 1.00000
Ns=3e+11 cm^-2: 4 filled, spacing 0.000622 eV, line 0.005715 eV, share 1.00000
Ns=2e+11 cm^-2 at 77 K: spacing 0.001838 eV, line 0.005715 eV, share 1.00000
mean central density / n_plus at 3e11: 0.994
LINE SHIFT FROM w0 IN PERCENT, at Ns = 1e10 and 3e11 cm^-2
quartic grading error, 10 % at edge: +0.304 +3.942
  from averaged curvature: +0.305 +4.548
graded mass, +21.4 % at edge: -0.201 -1.961
graded dielectric constant, -4.3 % at edge: -0.006 -0.783
OTHER NEGLECTED EFFECTS at Ns = 3e11 cm^-2
Al fraction at edge (rough) 0.187
kinetic energy per electron: in plane 0.001475 eV, along z 0.000841 eV
band nonparabolicity (gap 1.5 eV): -0.267 %
electrons beyond the well edge: fraction 3.23e-05
scattering width at 1e+05 cm^2/Vs: 0.000165 eV
vacuum wavelength 216959 nm, phase across well 0.0209 rad
```
